# Why spin-dependent recombination changes near zero field without microwaves: verification in Python

```python
"""
Result under test: spin-dependent recombination of an electron pair at an
interface defect is larger at zero magnetic field than at high field, because
random hyperfine fields mix the singlet S with all triplets near zero field
but only with T0 at high field.
Slow-rate yields, r = ks/kd:
    zero field  Y = 1 - (2/r) ln(1 + r/2),   high field  Y = r / (2 (r + 2)).
Symbols: ks singlet recombination rate, kd pair separation rate (1/s);
b1, b2 hyperfine fields on the two electrons (T), Gaussian, rms sigma1, sigma2
per component; B applied field along z (T); c cosine of the angle between the
total fields on the two electrons; Y fraction of pairs that recombine.
The reference side solves the density-matrix equation of the pair:
    0 = 1/4 - i[H, rho] - (ks/2){P_S, rho} - kd rho,   Y = ks Tr(P_S rho).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import brentq
from scipy.stats import norm, qmc

GAMMA = const.physical_constants['electron gyromag. ratio'][0]
MT = 1e-3
HALF_PAULI = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                             [[1, 0], [0, -1]]], dtype=complex)


def spin_operators(count):
    """Vector spin operators of each of `count` spins one half."""
    result = []
    for k in range(count):
        left, right = np.eye(2**k), np.eye(2**(count - k - 1))
        result.append(np.array([np.kron(np.kron(left, s), right)
                                for s in HALF_PAULI]))
    return result


def scalar_product(u, v):
    return sum(u[a] @ v[a] for a in range(3))


S1, S2 = spin_operators(2)
I4 = np.eye(4)
SINGLET = np.array([0, 1, -1, 0]) / np.sqrt(2)
T_PLUS = np.array([1, 0, 0, 0])
T_ZERO = np.array([0, 1, 1, 0]) / np.sqrt(2)
T_MINUS = np.array([0, 0, 0, 1])
P_S = np.outer(SINGLET, SINGLET)


def total_fields(b1, b2, B, g_shift=0.0):
    return (b1 + np.array([0, 0, B]),
            b2 + np.array([0, 0, B * (1 + g_shift)]))


def hamiltonian(b1, b2, B, g_shift=0.0):
    f1, f2 = total_fields(b1, b2, B, g_shift)
    return GAMMA * (np.einsum('na,aij->nij', f1, S1)
                    + np.einsum('na,aij->nij', f2, S2))


def full_yield(b1, b2, B, ks, kd, extra=0.0, g_shift=0.0, t_relax=None):
    """Recombined fraction of every pair from the full density matrix."""
    H = hamiltonian(b1, b2, B, g_shift) + extra
    K = 1j * H + 0.5 * ks * P_S + 0.5 * kd * I4
    L = (np.einsum('nij,kl->nikjl', K, I4)
         + np.einsum('ij,nkl->nikjl', I4, K.conj())).reshape(-1, 16, 16)
    if t_relax is not None:
        for S in (S1, S2):
            for s in S:
                L = L + (np.eye(16) - 4 * np.kron(s, s.conj())) / (4 * t_relax)
    source = (I4 / 4).reshape(16, 1).astype(complex)
    rho = np.linalg.solve(L, np.broadcast_to(source, (len(L), 16, 1)))
    rho = rho.reshape(-1, 4, 4)
    return ks * np.einsum('ij,nji->n', P_S, rho).real


def cosine(b1, b2, B):
    f1, f2 = total_fields(b1, b2, B)
    return (np.sum(f1 * f2, axis=1)
            / np.linalg.norm(f1, axis=1) / np.linalg.norm(f2, axis=1))


def angle_yield(c, ks, kd):
    q = ks / (4 * kd)
    return 1 - (1 + q) / ((1 + q)**2 - (q * c)**2)


def zero_field_yield(r):
    return 1 - 2 / r * np.log(1 + r / 2)


def high_field_yield(r):
    return r / (2 * (r + 2))


def draw_fields(log2_count, seed):
    u = qmc.Sobol(6, seed=seed).random_base2(log2_count)
    x = norm.ppf(np.clip(u, 1e-9, 1 - 1e-9))
    return sigma1 * x[:, :3], sigma2 * x[:, 3:]


# Example parameters: assumed round values, rough for a Si/SiO2 defect pair
sigma1, sigma2 = 0.5 * MT, 0.2 * MT
ks, kd = 2e5, 1e6
temperature = 300.0
B_ref = 20 * MT
r = ks / kd
q = r / 4
b1, b2 = draw_fields(12, 1)
big1, big2 = draw_fields(17, 2)

# Test: couplings of the singlet to the triplets, for one frozen pair
one1 = np.array([[0.4, -0.3, 0.5]]) * MT
one2 = np.array([[-0.1, 0.25, 0.15]]) * MT
H_one = hamiltonian(one1, one2, 0.0)[0]
delta = GAMMA * (one1 - one2)[0]
coupling = [abs(t @ H_one @ SINGLET)**2 for t in (T_PLUS, T_ZERO, T_MINUS)]
transverse = (delta[0]**2 + delta[1]**2) / 8
assert np.allclose(coupling, [transverse, delta[2]**2 / 4, transverse])
assert np.isclose(sum(coupling), delta @ delta / 4)
# The state reached directly has zero total spin along the difference field
reached = H_one @ SINGLET
along = np.einsum('a,aij->ij', delta, S1 + S2)
assert (np.linalg.norm(along @ reached)
        < 1e-10 * np.linalg.norm(delta) * np.linalg.norm(reached))

# Test: long-time singlet survival by explicit time evolution
times = np.arange(200000) * 1e-9
for B in (0.0, 0.3 * MT):
    E, V = np.linalg.eigh(hamiltonian(one1, one2, B)[0])
    weights = abs(V.conj().T @ SINGLET)**2
    amplitude = np.exp(-1j * np.outer(times, E)) @ weights
    c_one = cosine(one1, one2, B)[0]
    assert abs(np.mean(abs(amplitude)**2) - (1 + c_one**2) / 4) < 2e-3

# Test: angle formula against the full equation, pair by pair, slow rates
for B in (0.0, 0.4 * MT, 3 * MT):
    f1, f2 = total_fields(b1, b2, B)
    w1 = GAMMA * np.linalg.norm(f1, axis=1)
    w2 = GAMMA * np.linalg.norm(f2, axis=1)
    clear = np.minimum(np.minimum(w1, w2), abs(w1 - w2)) > 2e6
    assert clear.mean() > 0.8
    exact = full_yield(b1[clear], b2[clear], B, 2e3, 1e3)
    formula = angle_yield(cosine(b1[clear], b2[clear], B), 2e3, 1e3)
    assert np.max(abs(exact - formula)) < 1e-5

# Test: averaged limits; tolerance covers sampling and finite rates
for ratio in (0.2, 2.0, 20.0):
    step = zero_field_yield(ratio) - high_field_yield(ratio)
    low = full_yield(b1, b2, 0.0, ratio * 1e3, 1e3).mean()
    high = full_yield(b1, b2, 50 * MT, ratio * 1e3, 1e3).mean()
    assert step > 0
    assert abs(low - zero_field_yield(ratio)) < 0.03 * step
    assert abs(high - high_field_yield(ratio)) < 0.03 * step

# Test: finite-rate yield when only S and T0 mix
z_only = np.array([0, 0, 1.0])
for dz in (2e5, 2e6, 2e7):
    a1 = np.array([[0, 0, dz / GAMMA]])
    W = 2 * (dz / 2)**2 / (1e6 + 3e6 / 2)
    closed = 3e6 * (1e6 + 2 * W) / (4 * (1e6 * 4e6 + W * 5e6))
    solved = full_yield(a1, 0 * a1, 10 * MT, 3e6, 1e6)[0]
    assert abs(solved - closed) < 1e-8

# Test: level shares and the high-field wing
def level_shares(B):
    _, V = np.linalg.eigh(hamiltonian(b1, b2, B))
    p = abs(np.einsum('i,nij->nj', SINGLET, V))**2
    return p[:, [0, 3]].mean(), p[:, [1, 2]].mean()


B_wing = 10 * MT
variance = sigma1**2 + sigma2**2
outer0, inner0 = level_shares(0.0)
outer_w, inner_w = level_shares(B_wing)
assert abs(outer0 - 0.25) < 0.01 and abs(inner0 - 0.25) < 0.01
outer_formula = variance / (4 * B_wing**2)
assert abs(outer_w / outer_formula - 1) < 0.05


def slow_mean(B):
    return angle_yield(cosine(big1, big2, B), ks, kd).mean()


wing = slow_mean(B_wing) - high_field_yield(r)
wing_formula = 2 * q**2 * (1 + q) / (1 + 2 * q)**2 * variance / B_wing**2
assert abs(wing / wing_formula - 1) < 0.03


# Example and controls
def response(f1=b1, f2=b2, **options):
    low = full_yield(f1, f2, 0.0, ks, kd, **options).mean()
    high = full_yield(f1, f2, B_ref, ks, kd, **options).mean()
    return low / high - 1


slow_response = zero_field_yield(r) / high_field_yield(r) - 1
main_response = response()
assert abs(main_response / slow_response - 1) < 0.15
collinear = response(b1 * z_only, b2 * z_only)
assert abs(collinear) < 1e-8
unmixed = ks / (4 * (ks + kd))
for B in (0.0, B_ref):
    assert np.allclose(full_yield(b1, b1, B, ks, kd), unmixed, atol=1e-8)

# One-sided hyperfine field, slow rates with ks/kd = 2
B_small = 0.01 * MT
one_sided = [full_yield(b1, 0 * b1, B, 2e4, 1e4).mean()
             for B in (0.0, B_small, 50 * MT)]
assert abs(one_sided[0] - high_field_yield(2.0)) < 2e-3
assert abs(one_sided[1] - zero_field_yield(2.0)) < 2e-3
assert abs(one_sided[2] - high_field_yield(2.0)) < 2e-3

half_step = 0.5 * (slow_mean(0.0) - high_field_yield(r))
B_half = brentq(lambda B: slow_mean(B) - high_field_yield(r) - half_step,
                0.01 * MT, 10 * MT)

# Neglected effects, sized with the example's own numbers
exchange = 2 * np.pi * scalar_product(S1, S2)
resp_J1 = response(extra=1e6 * exchange)
resp_J1000 = response(extra=1e9 * exchange)
assert abs(resp_J1000) < 0.1 * main_response
distance = 4e-9
w_dip = const.mu_0 * GAMMA**2 * const.hbar / (4 * np.pi * distance**3)
axis = np.random.default_rng(3).normal(size=b1.shape)
axis /= np.linalg.norm(axis, axis=1)[:, None]
S1n = np.einsum('na,aij->nij', axis, S1)
S2n = np.einsum('na,aij->nij', axis, S2)
resp_dip = response(extra=w_dip * (scalar_product(S1, S2) - 3 * S1n @ S2n))
g_difference = 0.005
resp_g = response(g_shift=g_difference / 2)
relax_times = (1e-5, 1e-6, 1e-7)
resp_relax = [response(t_relax=t) for t in relax_times]
assert resp_relax[2] < 0.5 * main_response
polarisation = np.tanh(const.hbar * GAMMA * B_ref
                       / (2 * const.k * temperature))

# One strongly coupled quantum nucleus on the defect, plus the random fields
E1, E2, NUC = spin_operators(3)
P_S3 = np.kron(P_S, np.eye(2))
A_central = 10 * MT


def central_yield(B):
    f1, f2 = total_fields(b1, b2, B)
    H = GAMMA * (np.einsum('na,aij->nij', f1, E1)
                 + np.einsum('na,aij->nij', f2, E2)
                 + A_central * scalar_product(E1, NUC))
    _, V = np.linalg.eigh(H)
    p = np.einsum('nji,jk,nki->ni', V.conj(), P_S3, V, optimize=True).real
    return np.mean(ks * p / (ks * p + kd))


resp_central = central_yield(0.0) / central_yield(B_ref) - 1

# Five quantum nuclei with the same field variances, no classical fields
ops = spin_operators(7)
P_S7 = np.kron(P_S, np.eye(32))
a1 = np.array([1.0, 1.4, 1.9])
a2 = np.array([1.0, 1.6])
a1 *= 2 * sigma1 / np.linalg.norm(a1)
a2 *= 2 * sigma2 / np.linalg.norm(a2)
H_nuclei = (sum(a * scalar_product(ops[0], ops[2 + k])
                for k, a in enumerate(a1))
            + sum(a * scalar_product(ops[1], ops[5 + k])
                  for k, a in enumerate(a2)))


def quantum_yield(B):
    H = GAMMA * (H_nuclei + B * (ops[0][2] + ops[1][2]))
    K = (1j * H + 0.5 * ks * P_S7 + 0.5 * kd * np.eye(128)) / 1e6
    rho = solve_continuous_lyapunov(K, np.eye(128, dtype=complex) / 128)
    return ks / 1e6 * np.trace(P_S7 @ rho).real


quantum_low, quantum_high = quantum_yield(0.0), quantum_yield(B_ref)
assert quantum_low > quantum_high
resp_quantum = quantum_low / quantum_high - 1

print(f"sigma1, sigma2 = {sigma1/MT:.2f}, {sigma2/MT:.2f} mT")
print(f"ks, kd = {ks:.1e}, {kd:.1e} 1/s; ks/kd = {r:.2f}")
print(f"gamma*sigma1, gamma*sigma2 = {GAMMA*sigma1:.2e},"
      f" {GAMMA*sigma2:.2e} rad/s")
print(f"slow-rate Y at zero field = {zero_field_yield(r):.5f}")
print(f"slow-rate Y at high field = {high_field_yield(r):.5f}")
print(f"Y without any singlet mixing = {unmixed:.5f}")
print(f"Y with equal singlet shares 1/4 = {q/(1+q):.5f}")
print("B (mT) | Y full | Y slow-rate | mean c^2")
for B in np.array([0, 0.1, 0.2, 0.5, 1, 2, 5, 20]) * MT:
    y_full = full_yield(b1, b2, B, ks, kd).mean()
    c2 = np.mean(cosine(big1, big2, B)**2)
    print(f"{B/MT:5.1f} | {y_full:.5f} | {slow_mean(B):.5f} | {c2:.4f}")
for B in (0.0, B_ref):
    survival = np.mean(1 + cosine(big1, big2, B)**2) / 4
    print(f"mean singlet survival at {B/MT:.0f} mT = {survival:.4f}")
print(f"singlet share, outer/inner levels, 0 mT = {outer0:.4f}/{inner0:.4f}")
print(f"same at {B_wing/MT:.0f} mT = {outer_w:.6f}/{inner_w:.6f}")
print(f"outer share by wing formula = {outer_formula:.6f}")
print(f"Y excess at {B_wing/MT:.0f} mT: sampled {wing:.3e},"
      f" formula {wing_formula:.3e}")
print(f"half width at half height = {B_half/MT:.3f} mT = {B_half*1e4:.2f} G")
print(f"Responses: Y(0)/Y({B_ref/MT:.0f} mT) - 1, in percent")
print(f"slow-rate formula (high-field limit) = {100*slow_response:.2f} %")
print(f"full equation, example rates = {100*main_response:.2f} %")
print(f"collinear hyperfine fields = {100*abs(collinear):.2f} %")
print(f"exchange J/h = 1 MHz = {100*resp_J1:.2f} %")
print(f"exchange J/h = 1000 MHz = {100*resp_J1000:.3f} %")
print(f"dipolar, {distance*1e9:.0f} nm, {w_dip/(2e6*np.pi):.2f} MHz"
      f" = {100*resp_dip:.2f} %")
print(f"g difference {g_difference:.3f} = {100*resp_g:.2f} %")
for t, value in zip(relax_times, resp_relax):
    print(f"spin relaxation time {t*1e6:.1f} us = {100*value:.2f} %")
print(f"central nucleus, A = {A_central/MT:.0f} mT = {100*resp_central:.2f} %")
print(f"five quantum nuclei = {100*resp_quantum:.2f} %")
print(f"thermal polarisation, {B_ref/MT:.0f} mT, {temperature:.0f} K"
      f" = {polarisation:.1e}")
print("One-sided hyperfine field, ks/kd = 2, kd = 1e4 1/s:")
print(f"Y at 0, {B_small/MT:.2f}, 50 mT = {one_sided[0]:.4f},"
      f" {one_sided[1]:.4f}, {one_sided[2]:.4f}")
print(f"formulas for ks/kd = 2: zero {zero_field_yield(2.0):.4f},"
      f" high {high_field_yield(2.0):.4f}")
print("all good")
```

Printed output:

```
sigma1, sigma2 = 0.50, 0.20 mT
ks, kd = 2.0e+05, 1.0e+06 1/s; ks/kd = 0.20
gamma*sigma1, gamma*sigma2 = 8.80e+07, 3.52e+07 rad/s
slow-rate Y at zero field = 0.04690
slow-rate Y at high field = 0.04545
Y without any singlet mixing = 0.04167
Y with equal singlet shares 1/4 = 0.04762
B (mT) | Y full | Y slow-rate | mean c^2
  0.0 | 0.04689 | 0.04690 | 0.3334
  0.1 | 0.04688 | 0.04690 | 0.3336
  0.2 | 0.04687 | 0.04689 | 0.3370
  0.5 | 0.04671 | 0.04674 | 0.4049
  1.0 | 0.04623 | 0.04627 | 0.6225
  2.0 | 0.04569 | 0.04574 | 0.8671
  5.0 | 0.04545 | 0.04550 | 0.9771
 20.0 | 0.04540 | 0.04546 | 0.9986
mean singlet survival at 0 mT = 0.3333
mean singlet survival at 20 mT = 0.4996
singlet share, outer/inner levels, 0 mT = 0.2505/0.2495
same at 10 mT = 0.000725/0.499275
outer share by wing formula = 0.000725
Y excess at 10 mT: sampled 1.254e-05, formula 1.258e-05
half width at half height = 1.114 mT = 11.14 G
Responses: Y(0)/Y(20 mT) - 1, in percent
slow-rate formula (high-field limit) = 3.18 %
full equation, example rates = 3.28 %
collinear hyperfine fields = 0.00 %
exchange J/h = 1 MHz = 3.72 %
exchange J/h = 1000 MHz = -0.007 %
dipolar, 4 nm, 0.81 MHz = 3.37 %
g difference 0.005 = 3.27 %
spin relaxation time 10.0 us = 2.75 %
spin relaxation time 1.0 us = 1.15 %
spin relaxation time 0.1 us = 0.19 %
central nucleus, A = 10 mT = 3.47 %
five quantum nuclei = 1.80 %
thermal polarisation, 20 mT, 300 K = 4.5e-05
One-sided hyperfine field, ks/kd = 2, kd = 1e4 1/s:
Y at 0, 0.01, 50 mT = 0.2500, 0.3068, 0.2500
formulas for ks/kd = 2: zero 0.3069, high 0.2500
all good
```
